# Bethe Logarithm of Hydrogen from Fock Symmetry and Coulomb Sturmians, part 1

(Sections cited here and not found follow in the second part.)

**Setting.** Hartree atomic units are used. The atom is nonrelativistic hydrogen with a point nucleus of infinite mass: $H=p^2/2-1/r$, $E_n=-1/(2n^2)$. For the state $\psi=|nl\rangle$ and $\Delta_m=E_m-E_n$, the Bethe logarithm is

$$\ln k_0(nl)=\frac{n^3}{2}\sum_m|\langle m|\mathbf p|\psi\rangle|^2\,\Delta_m\ln|2\Delta_m| ,$$

summed over bound and continuum states. The factor 2 measures energies in rydberg. The sum is a rotational scalar, so it does not depend on the magnetic quantum number.

## (a) Integral over the photon energy

**Problem.** Let $P(k)=\langle\psi|\mathbf p\cdot(H-E_n+k)^{-1}\mathbf p|\psi\rangle$. Write $\ln k_0$ as a convergent integral over $t=(1+2n^2k)^{-1/2}$.

**Solution.** Two sum rules are needed. The virial theorem gives $\sum_m|\mathbf p_m|^2=\langle p^2\rangle=-2E_n=1/n^2$. Next, $\langle p_i(H-E_n)p_i\rangle$ equals both $\langle p_i[H,p_i]\rangle$ and $-\langle[H,p_i]p_i\rangle$, hence their mean $\tfrac12\langle[p_i,[H,p_i]]\rangle$. With $[H,p_i]=i\partial_iV$ this is $\tfrac12\langle\nabla^2V\rangle=2\pi|\psi(0)|^2$, and $|\psi(0)|^2=\delta_{l0}/(\pi n^3)$ gives $\sum_m\Delta_m|\mathbf p_m|^2=2\delta_{l0}/n^3$.

For one intermediate state, $k/(\Delta+k)=1-\Delta/(\Delta+k)$, so $\mathrm{PV}\!\int_0^K k\,dk/(\Delta+k)=K-\Delta\ln|K+\Delta|+\Delta\ln|\Delta|$. The principal value is needed when $\Delta<0$: the pole at $k=-\Delta$ is a real photon emitted in decay to a lower level. Write $\ln|K+\Delta|=\ln K+\ln|1+\Delta/K|$. The last piece tends to zero and, for $\Delta>0$ and $K\ge1$, is bounded by $\ln(1+\Delta)$, which is summable whenever the definition converges; the states with $\Delta<0$ are finite in number. It therefore drops out as $K\to\infty$, and

$$\ln k_0=\lim_{K\to\infty}\Big\{\frac{n^3}{2}\Big[\mathrm{PV}\!\int_0^K kP\,dk-\frac{K}{n^2}\Big]+\delta_{l0}\ln 2K\Big\}.$$

Now $k=(1-t^2)/(2n^2t^2)$ and $dk=-dt/(n^2t^3)$, so $\tfrac{n^3}{2}k\,|dk|=(1-t^2)\,dt/(4nt^5)$, with $t$ running from $t_K$ to 1. The subtractions become integrals: $nK/2=(t_K^{-2}-1)/(4n)=\int_{t_K}^1dt/(2nt^3)$, and $\ln2K=\int_{t_K}^1 2\,dt/t-2\ln n+\ln(1-t_K^2)$, whose last term vanishes. Thus

$$\ln k_0=\mathrm{PV}\!\int_0^1\Big[\frac{(1-t^2)P}{4nt^5}-\frac1{2nt^3}+\frac{2\delta_{l0}}t\Big]dt-2\delta_{l0}\ln n. \tag{1}$$

## (b) O(4) symmetry and the Green function

**Problem.** Put $E_n-k=-\lambda^2/2$. Solve the Sturmian equation $\tfrac12(p^2+\lambda^2)S=\beta S/r$ for $\beta$ at fixed $\lambda$, and expand $P$ in its solutions.

**Solution.** From $\lambda^2=1/n^2+2k$ follows $\lambda=1/(nt)$. The Fourier transform of $1/r$ is $4\pi/q^2$, so with $D=p^2+\lambda^2$,

$$\tfrac12D\,\tilde S(\mathbf p)=\frac{\beta}{2\pi^2}\int\frac{d^3p'\,\tilde S(\mathbf p')}{|\mathbf p-\mathbf p'|^2}.$$

The Fock projection maps $\mathbf p$ to the unit four-vector $\xi=(2\lambda\mathbf p,\;p^2-\lambda^2)/D$. Since $DD'-(p^2-\lambda^2)(p'^2-\lambda^2)=2\lambda^2(p^2+p'^2)$,

$$|\xi-\xi'|^2=2-2\xi\cdot\xi'=\frac{4\lambda^2(p^2+p'^2)-8\lambda^2\mathbf p\cdot\mathbf p'}{DD'}=\frac{4\lambda^2|\mathbf p-\mathbf p'|^2}{DD'} .$$

For neighbouring points lengths are scaled by $2\lambda/D$ in every direction, so $d\Omega=(2\lambda/D)^3d^3p$. Setting $\tilde S=\Psi/D^2$, the left side is $\Psi/(2D)$, and the integrand on the right is $d\Omega'\,\frac{D'^3}{8\lambda^3}\frac{\Psi'}{D'^2}\frac{4\lambda^2}{DD'|\xi-\xi'|^2}$. Hence

$$\Psi(\xi)=\frac{\beta}{2\pi^2\lambda}\int\frac{d\Omega'\,\Psi(\xi')}{|\xi-\xi'|^2}.$$

The kernel is invariant under O(4), so by Schur's lemma it is a multiple of the identity on each irreducible space of hyperspherical harmonics $Y_{NLM}$ of degree $N-1$. Counting harmonic polynomials in four variables gives the dimension $\binom{N+2}{3}-\binom{N}{3}=N^2$. The eigenvalue follows from the member that depends on the polar angle $\omega$ alone. For $f=v/\sin\omega$ the Laplacian $\sin^{-2}\omega\,(\sin^2\omega f')'$ equals $(v''+v)/\sin\omega$; the eigenvalue $-(N^2-1)$ gives $v=\sin N\omega$, so $f=U_{N-1}(\cos\omega)=\sin N\omega/\sin\omega$, equal to $N$ at the pole. The kernel applied at the pole gives

$$4\pi\int_0^\pi\frac{\sin\omega\,\sin N\omega}{2-2\cos\omega}d\omega=2\pi\int_0^\pi\sin N\omega\cot\tfrac\omega2\,d\omega=2\pi^2 ,$$

because $\sin N\omega\cot\frac\omega2=1+2\sum_{j<N}\cos j\omega+\cos N\omega$ (true for $N=1$; raising $N$ adds $2\cos[(N+\frac12)\omega]\cos\frac\omega2=\cos N\omega+\cos(N+1)\omega$). The eigenvalue is $2\pi^2/N$, so $\beta=N\lambda$ for all $L<N$.

Normalize by $\langle S|r^{-1}|S\rangle=1$. The Sturmian equation then gives $\int\frac12D|\tilde S|^2d^3p=N\lambda$; with $\Psi=AY_{NLM}$ the left side is $A^2/(16\lambda^3)$, so $A=4\lambda^2\sqrt N$. Orthogonality with weight $1/r$ and completeness are those of the harmonics on the sphere. Because $(H+\lambda^2/2)S=(N\lambda-1)S/r$, the equation $(H+\lambda^2/2)\Phi=\varphi$ with $\Phi=\sum b\,S$ projects to $b\,(N\lambda-1)=\langle S|\varphi\rangle$. With $1/(N\lambda-1)=nt/(N-nt)$,

$$P=\sum_{N\ge1}\frac{nt\,W_N}{N-nt},\qquad W_N=\sum_{i,L,M}|\langle S_{NLM}|p_i\psi\rangle|^2=\frac{N}{4\lambda^2}\sum_i\big\|\Pi_N\,Dp_i\tilde\psi\big\|^2. \tag{2}$$

The last form uses $\langle S|\varphi\rangle=\frac{A}{8\lambda^3}\int d\Omega\,Y^*D\tilde\varphi$. The projector $\Pi_N$ has the kernel $NU_{N-1}(\cos\omega)/(2\pi^2)$: invariance makes it proportional to $U_{N-1}$, and its trace over the area $2\pi^2$ must be $N^2$. The continuum has been absorbed into a discrete sum, and O(4) makes the denominator depend on $N$ alone. Its zero at $t=N/n$ is the level $E_N$. For $V=-Z/r$ the Sturmians at given $\lambda$ are the same and the step gives $(N\lambda-Z)S/r$, so the denominator becomes $N\lambda-Z$; the weights change too, because $\psi$ depends on $Z$ (with $\lambda=Z/(nt)$ they are multiplied by $Z$ at fixed $t$); for a potential not proportional to $1/r$ the relation $(H+\lambda^2/2)S\propto S/r$ fails and (2) does not hold.

## (c) The weights

**Problem.** Find $W_N(t)$ in closed form for general $nl$ and for 2S.

**Solution.** The symmetry fixes the denominators, not the weights, since $\psi$ has scale $1/n$ and the Sturmians have scale $\lambda$. The weights come from a radial integral.

*Radial Sturmians.* With $z=2\lambda r$ the reduced radial equation is $S''-L(L+1)S/z^2-S/4+NS/z=0$. The ansatz $S=z^{L+1}e^{-z/2}w$ gives $zw''+(2L+2-z)w'+mw=0$ with $m=N-L-1$, solved by $L_m^{\alpha}(z)$, $\alpha=2L+1$. The generating function is $\sum_mL^\alpha_m(z)\tau^m=(1-\tau)^{-\alpha-1}e^{-z\tau/(1-\tau)}$. Two copies integrated against $z^\alpha e^{-z}$ give $\alpha!\,(1-\tau\tau')^{-\alpha-1}$, since $1+\frac{\tau}{1-\tau}+\frac{\tau'}{1-\tau'}=\frac{1-\tau\tau'}{(1-\tau)(1-\tau')}$. The norm $\int S^2dr/r=1$ therefore requires the factor $\Pi_L^{-1/2}$, where $\Pi_L(N)=(N+L)!/m!=N\prod_{i=1}^L(N^2-i^2)$. One copy integrated against $r^\alpha e^{-sr}$ gives $\alpha!\,[s-(s-2\lambda)\tau]^{-\alpha-1}$, and the binomial series with $b=N+L+1$ yields

$$\int_0^\infty r^{\alpha+q}e^{-sr}L_m^\alpha(2\lambda r)\,dr=\Pi_L(N)\,(-\partial_s)^q\big[(s-2\lambda)^ms^{-b}\big].$$

*Gradient.* Write $\psi=\phi(r)\mathcal H$ with $\mathcal H=r^lY_{lm}$ and $\phi=y(r)/r^{l+1}$, where $y$ is the reduced radial function. The polynomial $\mathcal H_i^+=x_i\mathcal H-r^2\partial_i\mathcal H/(2l+1)$ is harmonic of degree $l+1$, because $\nabla^2(x_i\mathcal H)=2\partial_i\mathcal H$ and $\nabla^2(r^2\partial_i\mathcal H)=(4l+2)\partial_i\mathcal H$. Then $\partial_i\psi=(\phi'/r)\mathcal H^+_i+[\phi+r\phi'/(2l+1)]\partial_i\mathcal H$. On the unit sphere $\sum_i\|\partial_i\mathcal H\|^2=l^2+l(l+1)=l(2l+1)$ (radial plus tangential parts), and $\sum_i\|x_i\mathcal H\|^2=1$ gives $\sum_i\|\mathcal H_i^+\|^2=1-l/(2l+1)$. Since $r^{l+1}\phi'=y'-(l+1)y/r$ and $r^l[\phi+r\phi'/(2l+1)]=(y'+ly/r)/(2l+1)$, the two channels are

$$f_{l+1}=y'-\frac{(l+1)y}r,\ \ \kappa_{l+1}=\frac{l+1}{2l+1};\qquad f_{l-1}=y'+\frac{ly}r,\ \ \kappa_{l-1}=\frac{l}{2l+1},$$

and $W_N=\sum_L\kappa_L\big(\int S_{NL}f_L\,dr\big)^2$. Each $f_L=e^{-r/n}\sum_{q=0}^{n-L}f_{L,q}\,r^{L+q}$: for $L=l+1$ the power $r^l$ cancels, and for $L=l-1$ the sum starts at $q=1$.

*Overlap.* With $s=\lambda+1/n$,

$$W_N=\sum_L\kappa_L\Pi_L(N)(2\lambda)^{2L+2}F_L^2,\qquad F_L=\sum_qf_{L,q}(-\partial_s)^q\big[(s-2\lambda)^ms^{-b}\big]. \tag{3}$$

Here $s=(1+t)/(nt)$ and $s-2\lambda=-(1-t)/(nt)$. Let $x=(1-t)/(1+t)$. In the Leibniz rule, $i$ derivatives on the first factor give $(-1)^im^{\underline i}(s-2\lambda)^{-i}=m^{\underline i}[nt/(1-t)]^i$, and the rest give $b^{\overline{q-i}}[nt/(1+t)]^{q-i}$ (falling and rising factorials). So $F_L=(-x)^m[nt/(1+t)]^{2L+2}B_L/(1-t^2)^{n-L}$ with the polynomial

$$B_L=(1-t^2)^{n-L}\sum_qf_{L,q}(nt)^q\sum_{i=0}^q\binom qi\frac{m^{\underline i}\,b^{\overline{q-i}}}{(1-t)^i(1+t)^{q-i}} .$$

Use $x^{2m}=x^{2(N-n-1)}x^{2(n-L)}$, $x^{2(n-L)}(1-t^2)^{-2(n-L)}=(1+t)^{-4(n-L)}$ and $(2\lambda)^{2L+2}(nt)^{4L+4}=(2nt)^{2L+2}$:

$$W_N=x^{2(N-n-1)}Q(N,t),\qquad Q=\sum_L\frac{\kappa_L\Pi_L(N)(2nt)^{2L+2}B_L^2}{(1+t)^{4n+4}} .$$

$Q$ is a polynomial in $N$ of degree at most $2L+1+2(n-L)=2n+1$, and $\Pi_L$ removes the terms with $N\le L$.

*2S.* $y=r(1-r/2)e^{-r/2}/\sqrt2$, so $f_1=r\,(y/r)'=-r(1-r/4)e^{-r/2}/\sqrt2$. For $q=1$, $\frac{N-2}{1-t}+\frac{N+2}{1+t}=\frac{2N-4t}{1-t^2}$, so $-\sqrt2B_1=1-t^2-\frac14(2t)(2N-4t)=1+t^2-Nt$, and

$$Q=\frac{128\,t^4N(N^2-1)(1+t^2-Nt)^2}{(1+t)^{12}} .$$

At $t=0.4$, $x=3/7$ and $W_2=128(0.0256)(6)(0.36)^2(7/3)^2/1.4^{12}=0.244694$ a.u., the value that the numerical check also obtains from the Fock-sphere form of (2). The small $W_3=0.0022194$ a.u. beside $W_6=0.1156420$ a.u. comes from the factor $1+t^2-3t=-0.04$.

## (d) Elementary part and series

**Problem.** Split (1) into a closed-form constant and a series whose terms are integrals of rational functions, and evaluate those integrals.

**Solution.** The three terms of (1) diverge separately at $t=0$, so the subtractions must first be matched by something summed in closed form. For $N>n$ divide the polynomial:

$$Q(N,t)=(N-nt)\,q(N,t)+Q(nt,t).$$

The quotient has no denominator. Put $N=n+1+j$ and expand $q=\sum_{r=0}^{2n}\alpha_r\binom{j+r}r$. At $j=-1-i$ the binomial equals $(-1)^r\binom ir$, and binomial inversion gives $\alpha_r=\sum_{i=0}^r(-1)^i\binom ri q(n-i,t)$. With $\sum_j\binom{j+r}rx^{2j}=\epsilon^{-r-1}$ and $\epsilon=1-x^2=4t/(1+t)^2$, the elementary integrand is

$$\mathcal E(t)=\frac{1-t^2}{4t^4}\Big[\sum_{N=1}^n\frac{W_N}{N-nt}+\sum_r\frac{\alpha_r}{\epsilon^{r+1}}\Big]-\frac1{2nt^3}+\frac{2\delta_{l0}}t ,$$

and $C_{nl}=\mathrm{PV}\!\int_0^1\mathcal E\,dt-2\delta_{l0}\ln n$. The remainder gives

$$\ln k_0=C_{nl}+\sum_{N>n}a_N,\qquad a_N=\int_0^1\frac{\rho(t)\,x^{2(N-n-1)}}{N-nt}dt,\qquad\rho=\frac{(1-t^2)Q(nt,t)}{4t^4}. \tag{4}$$

*Small $t$.* At $N=nt$, $\Pi_L\simeq(-1)^LL!^2\,nt$. For $L=l+1$, $B\to f_{L,0}=-y_0/(l+1)\ne0$, since $y=y_0r^{l+1}[1-r/(l+1)+\dots]$; this channel gives $t^{2l+5}$. For $L=l-1$ the $q=1$ term contains $nt\,[m(1+t)+b(1-t)]=nt\,[2N-2(L+1)t]=O(t^2)$, and higher $q$ carry $t^q$, so this channel is $O(t^{1+2l+4})$ too. Both have the sign $(-1)^{l+1}$ and cannot cancel, so $\rho\propto t^{2l+1}$. As $x^{2N}\le e^{-4Nt}$, the integrals of the absolute values fall as $N^{-2l-3}$, which justifies exchanging sum and integral. The remainder is thus integrable at $t=0$, and (1) converges, so the poles of the rational function $\mathcal E$ at $t=0$ must cancel.

*Other poles of $\mathcal E$.* $W_N$ is regular at $t=1$ because $m^{\underline i}=0$ for $i>m$, and for $N=n$ the factor $1-t^2$ cancels $n-nt$. Left are $t=-1$, which gives rational numbers and $\ln2$, and simple poles at $t=N/n<1$, with $\mathrm{PV}\!\int_0^1dt/(t-N/n)=\ln[(n-N)/N]$.

*The terms.* With $t=(1-x)/(1+x)$, $|dt|=2dx/(1+x)^2$ and $N-nt=[(N-n)+(N+n)x]/(1+x)$,

$$a_N=\int_0^1\frac{x^{2(N-n-1)}h(x)\,dx}{(N-n)+(N+n)x},\qquad h=\frac{2\rho}{1+x}.$$

The finite pole of $\rho$, $t=-1$, lies at $x=\infty$. The point $x=-1$ is $t\to\infty$. There write the bracket in (3) as $(1-2\lambda/s)^ms^{-2L-2}$; its logarithmic derivative contains $2\lambda m/[s(s-2\lambda)]$, and $\lambda m\to1$ at $N=nt$, so $F_L/(-x)^m$ stays bounded, while $\Pi_L(2\lambda)^{2L+2}\sim t^{-1}$. Hence $\rho=O(t^{-3})=O((1+x)^3)$, and $h$ is a polynomial, $h=\sum_kh_kx^k$, divisible by $(1+x)^2$. With $\gamma=(N-n)/(N+n)$ and $I_p=\int_0^1x^pdx/(x+\gamma)$, the identity $x^p=x^{p-1}(x+\gamma)-\gamma x^{p-1}$ gives $I_p=1/p-\gamma I_{p-1}$, $I_0=\ln[2N/(N-n)]$. So $a_N=\sum_kh_kI_{2(N-n-1)+k}/(N+n)=r_N+s_N\ln[2N/(N-n)]$ with rational $r_N$ and $s_N=(-\gamma)^{2(N-n-1)}h(-\gamma)/(N+n)$.

The Bethe logarithm of a state $nl$ is now a closed-form constant $C_{nl}$ plus a convergent series whose terms $a_N$ are each a rational number plus a rational multiple of a logarithm. It remains to work out the constant and the terms for 2S, to sum the series rapidly, and to evaluate and interpret the result.

Numerical values quoted here were computed with a short program.
